# Does photocurrent reversal after ferroelectric switching prove a bulk photovoltaic effect?

**Question**

I have a thin ferroelectric film between two metal electrodes. Under steady illumination above the gap it delivers a short-circuit photocurrent. When I switch the polarization with a voltage pulse and return to short circuit, the photocurrent changes sign.

The electrodes and the light are the same before and after. A Schottky barrier is set by the metal and the film, so I would expect a barrier current to keep its direction. The bulk photovoltaic (BPV) tensor, by contrast, changes sign with the polarization. May I conclude that the current is a bulk photovoltaic current?

**Answer**

No. The weak point is the assumption that the barriers stay fixed. They depend on the polarization, because a real electrode screens the polarization charge over a finite length. This can reverse the photocurrent even with the BPV tensor set to zero.

**How switching changes the barriers**

I use atomic units in the algebra and count polarization $P$, field $E$ and current $J$ as positive to the right. The film occupies $0<x<d$, is insulating and single-domain, and has permittivity $\varepsilon$ about its polarized state. The displacement

$$\mathcal D=\varepsilon E+4\pi P$$

is uniform in the film and continuous into each electrode.

In an electrode with Thomas–Fermi screening length $\lambda$ and permittivity $\varepsilon_m$, the potential relaxes exponentially to its bulk value. On the left, $\psi=\psi_0e^{x/\lambda_L}$, so the field at the surface is $-\psi_0/\lambda_L$. Continuity gives $\mathcal D=-\varepsilon_{m,L}\psi_0/\lambda_L$, or $\psi_0=-l_L\mathcal D$ with $l_L=\lambda_L/\varepsilon_{m,L}$. On the right, the same argument with a decay towards positive $x$ puts the surface potential $l_R\mathcal D$ above the bulk value.

An electron's energy is minus the potential. If $\varphi_{L0}$ and $\varphi_{R0}$ are the electron barriers without these screening drops, then

$$\varphi_L=\varphi_{L0}+l_L\mathcal D,\qquad \varphi_R=\varphi_{R0}-l_R\mathcal D .$$

Switching therefore raises one barrier and lowers the other.

Let $V$ be the left potential minus the right. The right Fermi level then lies $V$ above the left one. The conduction-band edge rises by $Ed$ across the film, so

$$Ed=\varphi_R+V-\varphi_L=\Delta\varphi+V-l\mathcal D,$$

where $\Delta\varphi=\varphi_{R0}-\varphi_{L0}$ and $l=l_L+l_R$. Inserting $\mathcal D$ and collecting the terms in $E$ gives

$$E=\frac{\Delta\varphi+V-4\pi Pl}{d+\varepsilon l}.$$

At short circuit, the numerators for $P=\pm|P|$ are $\Delta\varphi\mp4\pi|P|l$. Their product is $(\Delta\varphi)^2-(4\pi Pl)^2$, so the field reverses if and only if

$$4\pi|P|l>|\Delta\varphi| .$$

This assumes equal and opposite remanent polarizations and linear screening.

**Why the photocurrent follows the field**

Let $p$ and $n$ be the excess hole and electron densities created by light, and let "photocurrent" mean current in light minus current in the dark. The excess charge is taken as too small to alter $E$. With thermal energy $\theta$ and mobilities $\mu_h,\mu_e$, the particle fluxes are

$$F_h=\mu_h(pE-\theta p'),\qquad F_e=-\mu_e(nE+\theta n').$$

Generation and recombination act on pairs, so $F_h'=F_e'$ in the steady state and $J=F_h-F_e$ is uniform. Averaging it over the film gives

$$J=E\left(\mu_h\langle p\rangle+\mu_e\langle n\rangle\right)
-\frac{\theta}{d}\Big[\mu_h p-\mu_e n\Big]_0^d .$$

If both metals remove excess carriers fast enough that $p=n=0$ at the contacts, the last term vanishes. The bracket multiplying $E$ is positive, so $J$ has the sign of $E$. This holds for non-uniform absorption, unequal mobilities and pair recombination. It need not hold for contacts that pass one carrier type and block the other, or for a field that changes sign inside the film.

The size of the current follows simply when recombination is absent. Let $h(x)$ be the probability that a hole born at $x$ leaves through the right contact. In a short time $\delta t$ its mean displacement is $\mu_hE\,\delta t$ and its mean squared displacement is $2\mu_h\theta\,\delta t$. Since $h$ must equal its own average after that step,

$$\theta h''+Eh'=0,\qquad h(0)=0,\quad h(d)=1 .$$

With $u=Ed/\theta$ and $s=x/d$, the solution is the first expression below. The electron probability $e(x)$ follows by reversing the sign of $u$:

$$h=\frac{1-e^{-us}}{1-e^{-u}},\qquad e=\frac{e^{us}-1}{e^u-1}.$$

Each pair sends a mean charge $w=h-e$ out to the right. Multiplying the numerator and denominator of $h$ by $e^u$ gives a common denominator:

$$w=\frac{e^u+1-e^{u(1-s)}-e^{us}}{e^u-1}
=\frac{\cosh(u/2)-\cosh(u/2-us)}{\sinh(u/2)} .$$

The second form follows on dividing top and bottom by $2e^{u/2}$. For generation rate $G(x)$, $J=\int_0^dG\,w\,dx$. If $G$ is uniform, $\int_0^1\cosh(u/2-us)\,ds=(2/u)\sinh(u/2)$, hence

$$J=Gd\left[\coth\frac u2-\frac2u\right].$$

The bracket is $u/6$ for small $u$ and tends to $\pm1$ for large $|u|$, where nearly every pair is separated by the field. The mobilities have cancelled.

**What a bulk contribution adds**

Represent the BPV effect by a displacement $L_0$ of the hole from the electron at birth. The charge sent out per pair becomes $h(x+L_0/2)-e(x-L_0/2)$. To first order in $L_0$, this adds

$$\delta J=\frac{L_0}{2}\int_0^dG\,(h'+e')\,dx .$$

For uniform $G$, each derivative integrates to one and $\delta J=GL_0$. Since $L_0$ reverses with $P$, this current reverses too. Taking half the difference between the two switched currents does not isolate it, because the barrier current also contributes to that difference.

Symmetry allows a BPV tensor in any polar crystal. Setting it to zero, as above, isolates the barrier effect; how much it matters in a given film is a question of size.

**A BaTiO₃ example**

Take a 100 nm film with $P=25$ µC/cm² and $\varepsilon=80$, between two different conducting-oxide electrodes. The effective screening lengths are 0.008 nm and 0.012 nm, and the unscreened barriers are 1.10 eV and 1.25 eV. These are rough model values.

The polarization screening drop, $4\pi Pl$ in atomic units or $Pl/\varepsilon_0$ in SI, is 0.565 V. It exceeds the 0.15 V barrier difference, so the field must reverse. The denominator is $100+80\times0.020=101.6$ nm, and the potential drops $Ed$ are

$$P\text{ right: }\frac{100}{101.6}(0.150-0.565)=-0.408\ \text{V},$$

$$P\text{ left: }\frac{100}{101.6}(0.150+0.565)=+0.703\ \text{V}.$$

The left and right barriers are 1.32 and 0.92 eV for $P$ right, but 0.88 and 1.58 eV for $P$ left. The higher barrier has changed sides.

At 300 K, $u=-15.8$ and $+27.2$. Light of 3.5 eV enters from the left at 10 mW/cm², and 39.35% of it is absorbed. One charge per entering photon would give 2.857 mA/cm². Using the actual absorption profile, the charge collected per absorbed photon is $-0.872$ or $+0.925$, so

$$J_{\text{right}}=2.857\times0.3935\times(-0.872)=-0.98\ \text{mA/cm}^2,$$

and likewise $J_{\text{left}}=+1.04$ mA/cm². The BPV tensor is zero in both.

Now reduce both screening lengths a thousandfold, holding the unscreened barriers, film and light fixed. The two currents become $+0.740$ and $+0.742$ mA/cm². The reversal has disappeared, which identifies its cause in this model. With the original electrodes, the smallest polarization that gives reversal is 6.6 µC/cm².

Adding a BPV displacement of 0.1 nm along $P$ changes the current by only about 1.1 µA/cm², roughly 0.1% of the barrier current. Extrapolating the linear formula, a displacement of about 90 nm would be needed to match the barrier current. Here the displacement points against the field, and the linear formula holds well: counting a carrier born beyond a contact as collected there, the exact cancelling lengths are 87 and 93 nm. A displacement along the field is different. It can only rescue carriers that would have diffused back to the wrong contact, within a layer of width $d/|u|\approx6$ nm for $P$ right, so the added current saturates; at 20 nm it is already half the linear value. The comparison also shows the converse danger: a current that fails to reverse may still contain a small BPV part.

**Which measurements say more?**

The bias at which the barrier photocurrent vanishes follows from $E=0$:

$$V_0=4\pi Pl-\Delta\varphi .$$

Here it is $+0.415$ V for $P$ right and $-0.715$ V for $P$ left. Half the difference recovers the 0.565 V screening drop, which does not depend on thickness if $P$ and the electrodes are unchanged.

With good collection, this voltage is a poor detector of a small BPV effect. Near $E=0$ and for uniform generation, $Gd\,u/6+GL_0=0$ gives $u=-6L_0/d$. In the example the bias moves by only 0.16 mV.

The opposite limit can be more informative. Suppose generation is uniform and pairs recombine at the rate $pn/[(p+n)\tau_r]$, long before diffusing across the film. With the field fixed and the contacts empty, zero current makes holes and electrons contribute equally to the conductivity away from the contacts: $\mu_hp\simeq\mu_en$. Setting recombination equal to generation then makes each contribution $(\mu_h+\mu_e)G\tau_r$, so zero current requires

$$2E(\mu_h+\mu_e)G\tau_r+GL_0=0,\qquad
\delta V_0=-\frac{(d+\varepsilon l)L_0}{2(\mu_h+\mu_e)\tau_r}.$$

With bimolecular recombination, at a rate proportional to $pn$, the shift would instead grow as $\sqrt G$. At fixed $G$, and for films much thicker than the diffusion length $L=\sqrt{\theta(\mu_h+\mu_e)\tau_r}$, the shift grows with thickness, whereas the screening drop does not. A thickness series can then separate them, provided $P$, $G$, the recombination parameters and the electrodes stay the same and fixed charge in the film is negligible. The light must also be absorbed weakly enough to keep generation nearly uniform in the thickest film. Otherwise fixed charge and non-uniform generation together shift each bias by an amount that also depends on thickness and can exceed the BPV shift. That shift is the same for both polarization states if the charge does not change on switching, so it largely cancels in half the difference of the two biases, though it still alters the size of the BPV shift somewhat. The lifetime must also be short enough to make the shift measurable. For $L_0=0.1$ nm, a 1000 nm film and the mobilities given below, the formula gives only 0.83 mV at $\tau_r=1$ ns, but 83 mV at 0.01 ns. It neglects the carrier-poor layers at the contacts. For small $|u|$ these lower the mean conductivity by the factor $1-(2L/d)\tanh(d/2L)$, and the shift is divided by that factor. With $L=39$ nm at 1 ns the shift is 0.91 mV at 1000 nm. It passes through a minimum in thinner films, being 0.58, 0.26 and 0.42 mV at 30, 100 and 400 nm.

Rotating linearly polarized light at normal incidence does not help for tetragonal BaTiO₃ with its polar axis along the film normal. For this symmetry argument only, call that normal $z$ and let $x$ and $y$ lie in the film plane. Let $a_i$ be the components of the light's polarization vector. The mirrors and the fourfold axis leave

$$j_z=A(a_x^2+a_y^2)+Ba_z^2,\qquad j_x=Ca_xa_z,\qquad j_y=Ca_ya_z .$$

At normal incidence $a_z=0$ and $a_x^2+a_y^2=1$, so $j_z$ is constant. A missing modulation is therefore not evidence against BPV.

Oblique light in the $xz$ plane offers a better test, but it needs a film with side contacts and no continuous metal electrodes, which would short out a transverse signal. Changing the polarization angle from $+\alpha$ to $-\alpha$ about the plane of incidence reverses $a_y$ but, in a laterally uniform film, leaves the generation rate unchanged, because absorption in this crystal depends only on the squared components of the light's field. The part of the transverse current $j_y$ that reverses in this test cannot come from the one-dimensional barrier mechanism. It is not yet proof of BPV: photon drag gives a $j_y$ with the same reversal even in a centrosymmetric crystal, so the signal should also be shown to reverse with $P$. The film must also stay single-domain without metal electrodes; with no screening at all, $l\to\infty$, the field $4\pi|P|/\varepsilon$ in the example would be 3.5 MV/cm, far above the rough coercive field used below.

**How far does this carry over to a real film?**

The currents above assume ideal collection and count only light that has entered the film. With electron and hole mobilities of 0.5 and 0.1 cm²/Vs and a pair recombination rate $pn/[(p+n)\tau_r]$ with $\tau_r=1$ ns, they fall to $-0.84$ and $+0.95$ mA/cm². Shorter lifetimes would reduce them further. Uniformly ionized donors at $10^{18}$ cm⁻³ bend the bands by 0.28 eV and, without recombination, reduce the currents to $-0.80$ and $+0.84$ mA/cm². The signs survive here, although the uniform-field theorem no longer guarantees them.

Trapped charge that changes during switching is not included, so the example does not predict the signs in films where such charge is large. Retention also matters: the larger internal field opposes $P$ and is 0.7 of a rough thin-film coercive field of 0.1 MV/cm. The example establishes that barriers are a sufficient explanation for reversal, not that they explain every device. The numerical output below gives the remaining estimates.

## Computed results

```
Film: 100 nm, P 25 uC/cm2, permittivity 80
Screening lengths left, right: 0.08, 0.06 nm
Electrode permittivities: 10, 5
Effective lengths: 0.0080, 0.0120 nm
Unscreened barriers: 1.10, 1.25 eV
Light: 3.5 eV, 10 mW/cm2, alpha 5e+04 1/cm
Temperature 300 K; absorbed fraction 0.3935
One charge per entering photon: 2.857 mA/cm2
Polarization screening drop 4 pi P l: 0.5647 V
Minimum P for reversal: 6.64 uC/cm2
P right: barriers L 1.3233, R 0.9151 eV
P right: field -0.0408 MV/cm, drop -0.4082 V
P right: u = -15.79
P right: charge per absorbed photon -0.8716 e
P right: barrier photocurrent -0.9798 mA/cm2
P right: added BPV current 1.140 uA/cm2
P right: BPV length matching barrier current 86.0 nm
P right: zero-photocurrent bias 0.4147 V
P right: BPV shift of that bias -0.158 mV
P left: barriers L 0.8786, R 1.5821 eV
P left: field 0.0703 MV/cm, drop 0.7034 V
P left: u = 27.21
P left: charge per absorbed photon 0.9253 e
P left: barrier photocurrent 1.0402 mA/cm2
P left: added BPV current -1.143 uA/cm2
P left: BPV length matching barrier current 91.0 nm
P left: zero-photocurrent bias -0.7147 V
P left: BPV shift of that bias 0.158 mV
BPV length used: 0.1 nm
Near-perfect screening, P right/left: 0.7397, 0.7423 mA/cm2
Mobilities e, h: 0.5, 0.1 cm2/Vs; lifetime 1.0 ns
With recombination, P right/left: -0.8383, 0.9543 mA/cm2
Donors 1e+17 cm-3: band bending 0.0283 eV
  photocurrent P right/left: -0.9811, 1.0364 mA/cm2
Donors 1e+18 cm-3: band bending 0.2827 eV
  photocurrent P right/left: -0.7955, 0.8448 mA/cm2
At 350 K and 20 uC/cm2, P right/left: -0.8936, 1.0080 mA/cm2
Largest nonlinear screening change: 3.18 meV (Fermi energy 3 eV)
Largest image-force lowering: 0.0429 eV (optical permittivity 5.5)
Tunnelling exponent, lowest barrier, free mass: 960
Largest drift/contact speed ratio: 0.0131
Mobile photocharge potential scale: 2.0e-07 V
Dark electron density at lowest barrier: 4.4e+04 cm-3
Field/coercive 0.70, field/breakdown 0.070
Rough coercive, breakdown fields: 0.1, 1.0 MV/cm
```
